\section{Model, conventions and result}

An atom bound to a metal surface exchanges electrons with the metal, so its valence orbital is shared among many eigenstates. The Newns--Anderson model describes this with one atomic orbital $|a\rangle$ of energy $\varepsilon_a$, a band of metal states $|k\rangle$ of energies $\varepsilon_k$, and hopping elements $V_k$ between them:
\begin{equation}
H=\varepsilon_a|a\rangle\langle a|+\sum_k\varepsilon_k|k\rangle\langle k|+\sum_k\bigl(V_k|k\rangle\langle a|+V_k^*|a\rangle\langle k|\bigr).
\label{eq:H}
\end{equation}
The basis states are orthonormal. The electrons do not interact with one another, and both spin directions have the same parameters. All densities and occupations are per spin, so the orbital holds $2n$ electrons. The temperature is zero, and the metal fixes the Fermi energy $E_F$, which lies inside the band.

An eigenstate $|m\rangle$ of energy $E_m$ has the weight $w_m=|\langle a|m\rangle|^2$ on the atom. We seek the density of states projected on the atom, and its filled part:
\begin{equation}
\rho_a(E)=\sum_m w_m\,\delta(E-E_m),\qquad n=\int_{-\infty}^{E_F}\rho_a(E)\,dE .
\label{eq:def}
\end{equation}
Completeness of the eigenstates gives the sum rule $\int\rho_a\,dE=1$.

The metal enters through a width function and its Hilbert transform,
\begin{equation}
\Delta(E)=\pi\sum_k|V_k|^2\delta(E-\varepsilon_k),\qquad
\Lambda(E)=\frac{1}{\pi}\,\mathrm{P}\!\int\frac{\Delta(E')}{E-E'}\,dE' ,
\label{eq:DL}
\end{equation}
where P denotes the principal value. We take the metal to be macroscopic, so that $\Delta$ is a continuous function. It is assumed to be smooth and positive inside a single band, to fall to zero as a square root at both edges, and to vanish outside. The total coupling $V$ is defined by $V^2=\sum_k|V_k|^2=\pi^{-1}\int\Delta\,dE$.

Each of the two routes below proves the following four statements. First, inside the band,
\begin{equation}
\rho_a(E)=\frac{1}{\pi}\,\frac{\Delta(E)}{[E-\varepsilon_a-\Lambda(E)]^2+\Delta(E)^2}.
\label{eq:rho}
\end{equation}
Second, there is at most one split-off state below the band, at $E_-$, and at most one above it, at $E_+$. Each one that exists adds a term $Z_\pm\delta(E-E_\pm)$ to $\rho_a$, with
\begin{equation}
E_\pm-\varepsilon_a=\Lambda(E_\pm),\qquad Z_\pm=\frac{1}{1-\Lambda'(E_\pm)},
\label{eq:pole}
\end{equation}
where the prime on $\Lambda$ means $d/dE$.

Third, in the wide-band limit the band edges recede to $\pm\infty$, $\Delta(E)$ tends to a constant $\Delta_0$, and $\Lambda(E)$ tends to a constant that we absorb into $\varepsilon_a$. Then
\begin{equation}
n=\frac12-\frac1\pi\arctan\frac{\varepsilon_a-E_F}{\Delta_0}.
\label{eq:n}
\end{equation}

Fourth, in the narrow-band limit the band shrinks to one energy $\varepsilon_d$ at fixed $V$. Two split-off states then carry the whole weight:
\begin{equation}
E_\pm=\frac{\varepsilon_a+\varepsilon_d\pm R}{2},\qquad
Z_\pm=\frac12\Bigl(1\pm\frac{\varepsilon_a-\varepsilon_d}{R}\Bigr),\qquad
R=2\sqrt{\Bigl(\frac{\varepsilon_a-\varepsilon_d}{2}\Bigr)^2+V^2}.
\label{eq:two}
\end{equation}

\section{First route: the Green's function}

\subsection{Eliminating the metal}

For a complex energy $z$ off the real axis, define $G(z)=(z-H)^{-1}$. Expanding in eigenstates gives its diagonal element on the atom,
\begin{equation}
G_{aa}(z)=\sum_m\frac{w_m}{z-E_m}.
\label{eq:spectral}
\end{equation}
The Sokhotski--Plemelj formula states that $1/(y+i\eta)\to\mathrm{P}(1/y)-i\pi\delta(y)$ as $\eta\to0^+$, under an integral with a smooth function. Applied to Eq.~\eqref{eq:spectral}, it gives
\begin{equation}
\rho_a(E)=-\frac1\pi\lim_{\eta\to0^+}\mathrm{Im}\,G_{aa}(E+i\eta).
\label{eq:im}
\end{equation}
The task is therefore to find one element of an inverse matrix.

Take the $aa$ and $ka$ elements of the identity $(z-H)G=1$:
\begin{align}
(z-\varepsilon_a)G_{aa}-\sum_kV_k^*G_{ka}&=1,\label{eq:Ga}\\
(z-\varepsilon_k)G_{ka}-V_kG_{aa}&=0.\label{eq:Gk}
\end{align}
Equation~\eqref{eq:Gk} gives $G_{ka}=V_kG_{aa}/(z-\varepsilon_k)$. Inserting this into Eq.~\eqref{eq:Ga} removes the metal states:
\begin{equation}
G_{aa}(z)=\frac{1}{z-\varepsilon_a-\Sigma(z)},\qquad
\Sigma(z)=\sum_k\frac{|V_k|^2}{z-\varepsilon_k}=\frac1\pi\int\frac{\Delta(E')}{z-E'}\,dE'.
\label{eq:G}
\end{equation}
The function $\Sigma$ is called the self-energy.

\subsection{Inside the band}

With $\Delta$ continuous, let $z$ approach the real axis from above. The Sokhotski--Plemelj formula turns the self-energy into $\Lambda(E)-i\Delta(E)$, so
\begin{equation}
G_{aa}(E+i0)=\frac{1}{E-\varepsilon_a-\Lambda+i\Delta}
=\frac{E-\varepsilon_a-\Lambda-i\Delta}{(E-\varepsilon_a-\Lambda)^2+\Delta^2}.
\label{eq:Greal}
\end{equation}
Its imaginary part, inserted into Eq.~\eqref{eq:im}, is Eq.~\eqref{eq:rho}. The real part of the self-energy thus shifts the level, and the imaginary part broadens it.

\subsection{Outside the band}

Outside the band $\Delta=0$, and $G_{aa}=1/f(E)$ is real, with $f(E)=E-\varepsilon_a-\Lambda(E)$. Weight then arises from the zeros of $f$. No principal value is needed here, and differentiation under the integral gives
\begin{equation}
f'(E)=1-\Lambda'(E)=1+\frac1\pi\int\frac{\Delta(E')}{(E-E')^2}\,dE'>1 .
\label{eq:slope}
\end{equation}
Hence $f$ rises monotonically on each side of the band and has at most one zero on each side. Near a zero, $G_{aa}\simeq1/[f'(E_\pm)(z-E_\pm)]$. Comparison with Eq.~\eqref{eq:spectral} identifies the residue as the weight, which proves Eq.~\eqref{eq:pole}. At a square-root edge the integral in Eq.~\eqref{eq:slope} diverges, so the edge itself carries no discrete weight.

Since $f\to\pm\infty$ as $E\to\pm\infty$, the lower state exists if $f$ is positive at the lower edge, and the upper state exists if $f$ is negative at the upper edge. By Eq.~\eqref{eq:DL}, $\Lambda$ is negative at the lower edge and positive at the upper edge. For a fixed band shape it is proportional to $V^2$. A sufficiently strong coupling therefore splits off both states.

\subsection{The two limits}

In the wide-band limit $G_{aa}=1/(E-\varepsilon_a+i\Delta_0)$, and $\rho_a$ is a Lorentzian of half-width $\Delta_0$ at half maximum. This Lorentzian has unit area, so the sum rule leaves no weight elsewhere. With $y=(E-\varepsilon_a)/\Delta_0$,
\begin{equation}
n=\frac1\pi\int_{-\infty}^{(E_F-\varepsilon_a)/\Delta_0}\frac{dy}{1+y^2}
=\frac1\pi\Bigl[\arctan\frac{E_F-\varepsilon_a}{\Delta_0}+\frac\pi2\Bigr].
\label{eq:lor}
\end{equation}
The arctangent is odd, so this is Eq.~\eqref{eq:n}. The occupation is $3/4$, $1/2$ and $1/4$ for a level at $E_F-\Delta_0$, $E_F$ and $E_F+\Delta_0$. A small shift of the level changes it at the rate $\partial n/\partial\varepsilon_a=-\rho_a(E_F)$.

In the narrow-band limit $\Sigma(z)=V^2/(z-\varepsilon_d)$, and
\begin{equation}
G_{aa}(z)=\frac{z-\varepsilon_d}{(z-\varepsilon_a)(z-\varepsilon_d)-V^2}.
\label{eq:Gtwo}
\end{equation}
The zeros of the denominator are the energies in Eq.~\eqref{eq:two}. The residues are $(E_\pm-\varepsilon_d)/(E_\pm-E_\mp)$, which are the weights stated there.

\section{Second route: eigenvectors of a finite matrix}

\subsection{Reducing the band to a ladder}

This route works at real energies and constructs the eigenstates. Divide the band into $N$ bins of equal width $b$, with centres $e_j$, and move every metal level to the centre of its bin. This changes $H$ by an operator of norm at most $b/2$, which vanishes in the limit $b\to0$ taken below.

The states within a bin are now degenerate, so we may choose any orthonormal combinations of them. Choose one of these as $|j\rangle=v_j^{-1}\sum_{k\in j}V_k|k\rangle$, where
\begin{equation}
v_j^2=\sum_{k\in j}|V_k|^2\simeq\frac{b}{\pi}\,\Delta(e_j).
\label{eq:vj}
\end{equation}
It couples to the atom with the real, positive element $v_j$. The combinations orthogonal to it are uncoupled and contribute nothing to $\rho_a$. What remains is a matrix of size $N+1$: the atom and a ladder of equally spaced levels.

For an eigenvector with components $c_a$ and $c_j$, the Schr\"odinger equation reads
\begin{equation}
(E-\varepsilon_a)c_a=\sum_jv_jc_j,\qquad (E-e_j)c_j=v_jc_a .
\label{eq:eig}
\end{equation}
No eigenvalue coincides with an $e_j$, because that would force first $c_a$ and then all other components to vanish. We may thus write $c_j=v_jc_a/(E-e_j)$. The first of Eqs.~\eqref{eq:eig} and the normalisation $|c_a|^2+\sum_j|c_j|^2=1$ become
\begin{align}
E-\varepsilon_a&=S_1(E), & S_1(E)&=\sum_j\frac{v_j^2}{E-e_j},\label{eq:S1}\\
w=|c_a|^2&=\frac{1}{1+S_2(E)}, & S_2(E)&=\sum_j\frac{v_j^2}{(E-e_j)^2}.\label{eq:S2}
\end{align}
Between neighbouring ladder levels $S_1$ falls monotonically from $+\infty$ to $-\infty$, while $E-\varepsilon_a$ rises. Each of the $N-1$ gaps therefore contains one eigenvalue. By the same monotonicity one more lies below the ladder and one above it, which accounts for all $N+1$.

\subsection{The states between the rungs}

Describe the position of the eigenvalue in the gap above $e_m$ by an angle:
\begin{equation}
E=e_m+\frac{b\,\theta}{\pi},\qquad 0<\theta<\pi .
\label{eq:theta}
\end{equation}
Split each sum into a near part, with $j=m+l$ and $|l|\le L$, and a far part. Let $b\to0$ and $L\to\infty$ with $Lb\to0$, at a fixed energy inside the band. The near window then holds many levels but shrinks in energy, so within it $v_j^2\to b\Delta(E)/\pi$. Its denominators are $E-e_j=b(\theta/\pi-l)$, and the near sums follow from the partial-fraction series
\begin{equation}
\lim_{L\to\infty}\sum_{l=-L}^{L}\frac{1}{y-l}=\pi\cot\pi y,\qquad
\sum_{l=-\infty}^{\infty}\frac{1}{(y-l)^2}=\frac{\pi^2}{\sin^2\pi y},
\label{eq:series}
\end{equation}
which hold for non-integer $y$, here $y=\theta/\pi$.

The far part of $S_1$ is a Riemann sum with a shrinking symmetric window cut out around $E$. It tends to the principal-value integral $\Lambda(E)$. The far part of $S_2$ is of order $1/(Lb)$, so its contribution to $bS_2$ is of order $1/L$ and tends to zero. Altogether,
\begin{equation}
S_1\to\Lambda(E)+\Delta(E)\cot\theta,\qquad
bS_2\to\frac{\pi\Delta(E)}{\sin^2\theta}.
\label{eq:limits}
\end{equation}
The eigenvalue condition \eqref{eq:S1} now fixes the angle:
\begin{equation}
\cot\theta=\frac{E-\varepsilon_a-\Lambda(E)}{\Delta(E)}.
\label{eq:cot}
\end{equation}
There is one eigenstate per interval $b$, so the weight per unit energy is $w/b=1/(b+bS_2)$. Using $\sin^2\theta=1/(1+\cot^2\theta)$, we obtain
\begin{equation}
\rho_a(E)=\lim_{b\to0}\frac wb=\frac{\sin^2\theta}{\pi\Delta}
=\frac1\pi\,\frac{\Delta}{(E-\varepsilon_a-\Lambda)^2+\Delta^2},
\label{eq:rho2}
\end{equation}
which is Eq.~\eqref{eq:rho}.

\subsection{The two outer states}

If an outer eigenvalue stays a finite distance from the band as $b\to0$, both sums are ordinary Riemann sums. Then $S_1\to\Lambda(E)$ and $S_2\to-\Lambda'(E)$, and Eqs.~\eqref{eq:S1} and \eqref{eq:S2} become Eq.~\eqref{eq:pole}. If it approaches a square-root edge instead, $S_2$ diverges and its weight vanishes.

The eigenvectors show the character of these states. The expectation value of the hopping term of $H$ is
\begin{equation}
2\,\mathrm{Re}\sum_jc_a^*v_jc_j=2wS_1(E).
\label{eq:bond}
\end{equation}
Below the band every term of $S_1$ is negative, so hopping lowers the energy and the state is bonding. Above the band every term is positive, and the state is antibonding.

\subsection{The two limits}

In the wide-band limit Eq.~\eqref{eq:cot} reads $\cot\theta=(E-\varepsilon_a)/\Delta_0$. Differentiation gives $d\theta/dE=-\sin^2\theta/\Delta_0$, so by Eq.~\eqref{eq:rho2} $\rho_a=-\pi^{-1}d\theta/dE$. The angle falls from $\pi$ far below the level to $0$ far above it, which exhausts the sum rule. The occupation is therefore a difference of angles:
\begin{equation}
n=1-\frac{\theta(E_F)}{\pi},\qquad
\theta(E_F)=\frac\pi2+\arctan\frac{\varepsilon_a-E_F}{\Delta_0}.
\label{eq:n2}
\end{equation}
This is Eq.~\eqref{eq:n}.

The angle also counts levels. Each interior eigenvalue lies a fraction $\theta/\pi$ of a spacing above its rung, and one extra eigenvalue lies below the ladder. Averaged over a bin, the number of levels below $E$ thus exceeds that of the clean metal by $1-\theta(E)/\pi$. For a general band, differentiating Eq.~\eqref{eq:cot} gives the added density of levels,
\begin{equation}
-\frac1\pi\frac{d\theta}{dE}=\rho_a\Bigl[1-\Lambda'-(E-\varepsilon_a-\Lambda)\frac{\Delta'}{\Delta}\Bigr].
\label{eq:count}
\end{equation}
For constant $\Delta$ and $\Lambda$ the bracket equals one, and $n$ is also the number of levels that the atom adds below $E_F$.

In the narrow-band limit a single bin holds the whole band, with $e_1=\varepsilon_d$ and $v_1=V$. Equation~\eqref{eq:S1} becomes $(E-\varepsilon_a)(E-\varepsilon_d)=V^2$, whose roots are the energies in Eq.~\eqref{eq:two}. They obey $(E_+-\varepsilon_d)(E_--\varepsilon_d)=-V^2$. Equation~\eqref{eq:S2} then gives $w=(E_\pm-\varepsilon_d)/(E_\pm-E_\mp)$, the weights in Eq.~\eqref{eq:two}.

\section{Hydrogen on a model contact metal}

\subsection{The semi-elliptic band}

Let the metal have a $d$ band with centre $\varepsilon_d$ and half-width $W$, and define
\begin{equation}
x=\frac{E-\varepsilon_d}{W},\qquad x_a=\frac{\varepsilon_a-\varepsilon_d}{W},\qquad g=2\Bigl(\frac{V}{W}\Bigr)^2.
\label{eq:scaled}
\end{equation}
The semi-elliptic width function with total coupling $V$ is $\Delta=gW\sqrt{1-x^2}$ for $|x|\le1$. To find its Hilbert transform, call the scaled integration variable $t$, write $1-t^2=(x-t)(x+t)+(1-x^2)$, and substitute $t=\cos\varphi$:
\begin{equation}
\frac{\Lambda}{gW}=\frac1\pi\,\mathrm{P}\!\int_{-1}^{1}\frac{\sqrt{1-t^2}}{x-t}\,dt
=x+\frac{1-x^2}{\pi}\,\mathrm{P}\!\int_0^\pi\frac{d\varphi}{x-\cos\varphi}.
\label{eq:hilbert}
\end{equation}
The last integral is zero for $|x|<1$ and $\pi\,\mathrm{sgn}(x)/\sqrt{x^2-1}$ for $|x|>1$. Hence $\Lambda=gWx$ inside the band, and $\Lambda=gW[x-\mathrm{sgn}(x)\sqrt{x^2-1}]$ outside. Equation~\eqref{eq:rho} becomes
\begin{equation}
\rho_a\,dE=\frac1\pi\,\frac{g\sqrt{1-x^2}}{[(1-g)x-x_a]^2+g^2(1-x^2)}\,dx .
\label{eq:semi}
\end{equation}
Letting $W\to\infty$ at fixed $\varepsilon_d$ and fixed $\Delta_0=gW$ sends $\Delta$ to $\Delta_0$ and $\Lambda$ to zero at each energy, which realises the wide-band limit.

At the edges $x=\pm1$ we have $f/W=\pm(1-g)-x_a$. The bonding state therefore splits off for $g>1+x_a$, and the antibonding state for $g>1-x_a$. To locate them, set $x=(s+1/s)/2$ with $|s|>1$, so that $\Lambda=gW/s$ and $\Lambda'=2g/(1-s^2)$. Equation~\eqref{eq:pole} turns into $s^2-2x_as+1-2g=0$, and
\begin{equation}
s_\pm=x_a\pm\sqrt{x_a^2+2g-1},\qquad
E_\pm=\varepsilon_d+\frac W2\Bigl(s_\pm+\frac{1}{s_\pm}\Bigr),\qquad
Z_\pm=\frac{s_\pm^2-1}{s_\pm^2-1+2g}.
\label{eq:s}
\end{equation}
A root describes a state when it is real and $|s_\pm|>1$. With $E_F$ inside the band the antibonding state is empty. The occupation is the integral of Eq.~\eqref{eq:semi} from the lower edge to $E_F$, plus $Z_-$ if the bonding state exists.

\subsection{Numbers}

Measure energies from $E_F$. For the work function of the model metal we take the compiled value for polycrystalline nickel, $\Phi=5.02$~eV (Tran, 2019). The $1s$ level of a free hydrogen atom with a fixed nucleus lies one Rydberg energy, 13.61~eV, below the vacuum level. We assume that the surface environment raises it by 6~eV. Adding $\Phi$ and this shift to the free-atom level gives $\varepsilon_a=-2.59$~eV.

We further assume a band centre 1.5~eV below $E_F$, a half-width $W=2$~eV, and the three couplings $V$ in the table. The results belong to this model and not to a particular nickel surface. Here $x_a=-0.543$, so the bonding state splits off above $V=0.96$~eV and the antibonding state above $V=1.76$~eV.

In the table, $B$ is the integral of Eq.~\eqref{eq:semi} over the whole band, and $n_{\mathrm{wide}}$ is Eq.~\eqref{eq:n} evaluated with $\Delta_0=gW$. A dash marks a state that does not exist.

\begin{center}
\begin{tabular}{cccccccc}
\hline
$V$ (eV) & $E_-$ (eV) & $Z_-$ & $B$ & $E_+$ (eV) & $Z_+$ & $n$ & $n_{\mathrm{wide}}$\\
\hline
0.5 & -- & -- & 1.000 & -- & -- & 0.997 & 0.969\\
1.5 & $-3.85$ & 0.493 & 0.507 & -- & -- & 0.915 & 0.772\\
3.0 & $-5.22$ & 0.544 & 0.125 & $1.27$ & 0.331 & 0.654 & 0.589\\
\hline
\end{tabular}
\end{center}

In each row the weights add up to one, as the sum rule requires. At the weakest coupling the whole weight lies within the band. At the strongest, most of it lies in the two split-off states, and the empty antibonding state accounts for most of the deficit $1-n$. In all three rows the wide-band formula gives a smaller occupation than the finite band does.

For $V=3.0$~eV, numerical diagonalisation of the ladder matrix with $N=40$ bins gives outer eigenvalues of $-5.22$~eV and $1.27$~eV, with weights 0.543 and 0.331. These agree with Eq.~\eqref{eq:s} to within one percent.

\section{What each route assumes}

\paragraph{Shared premises.}
Both routes start from Eq.~\eqref{eq:H}: one orbital, an orthonormal basis, fixed parameters, no electron--electron interaction and no spin dependence. Both take a single band whose width function is smooth and positive inside and has square-root edges. Equations~\eqref{eq:rho} and \eqref{eq:pole} need no premise about temperature or filling. The occupation in Eq.~\eqref{eq:def} adds equilibrium at zero temperature with a Fermi energy fixed by the metal. Equation~\eqref{eq:n} adds the wide-band limit to that, while Eq.~\eqref{eq:two} takes the band width to zero at fixed $V$.

\paragraph{The Green's function route.}
The elimination leading to Eq.~\eqref{eq:G} holds for any set of metal levels, whatever their spacing or degeneracy. The further premise is an order of limits: the level spacing goes to zero first, and $\eta$ afterwards. In the opposite order Eq.~\eqref{eq:im} returns the separate delta functions of Eq.~\eqref{eq:def}. Smoothness of $\Delta$ enters through the Sokhotski--Plemelj formula. The weights come from an imaginary part and from residues, so no eigenvector has to be constructed.

\paragraph{The eigenvector route.}
This route replaces the band by an equally spaced ladder, a step controlled by the bound $b/2$ on the change of $H$. It needs $v_j\neq0$ to place one eigenvalue in each gap. Smoothness of $\Delta$ enters through the near window, which must hold many levels while $\Delta$ becomes constant across it. The density is defined as weight per bin in the limit $b\to0$, and the series \eqref{eq:series} take the place of complex energies. Because the route constructs the eigenstates, it also gives their bonding character, Eq.~\eqref{eq:bond}, and the added density of levels, Eq.~\eqref{eq:count}.